# Why a Lanczos search can miss a symmetry-forbidden migration mode: a program that tests the result

```python
"""
Result under test: at a symmetric geometry the Hessian H commutes with the
point group, so Lanczos vectors grown from a start of one irreducible
representation (irrep) never acquire an unstable mode of another irrep.
Model: Cu at the hexagonal site of silicon, point group D3d, axis [111].
Symbols: u = unstable eigenvector, projector[name] = irrep projector,
theta = lowest Ritz value, overlap = |u.start| for a unit start vector.
Lengths are in nm, energies in eV, Hessian elements in eV/nm^2.
"""
from itertools import permutations, product
from math import gcd
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize

LATTICE = 0.543                 # nm
K_FIRST, K_SECOND = 600.0, 50.0 # eV/nm^2, Si-Si springs
REPULSION, RANGE = 200.0, 0.03  # eV and nm, Cu-Si repulsion
MASS_CU, MASS_SI = 63.546, 28.085  # atomic mass units
TEMPERATURE = 300.0             # K
FIELD_MV_CM = 0.1               # along [111], acts on Cu with charge +1
AXIS = np.ones(3) / np.sqrt(3)
rng = np.random.default_rng(7)


class Cluster:
    """Cu plus mobile Si inside a shell of fixed Si, centred on the site."""
    def __init__(self, mobile_radius):
        basis = [(0, 0, 0), (0, 4, 4), (4, 0, 4), (4, 4, 0)]
        basis += [tuple(c + 2 for c in b) for b in basis]
        sites = np.array([[8*c + b - 5 for c, b in zip(cell, atom)]
                          for cell in product(range(-3, 4), repeat=3)
                          for atom in basis])
        radius = np.linalg.norm(sites, axis=1) * LATTICE / 8
        order = np.argsort(radius, kind="stable")
        order = order[radius[order] < mobile_radius + 0.40]
        self.labels = np.vstack([[0, 0, 0], sites[order]])
        self.ideal = self.labels * LATTICE / 8
        self.n_mobile = 1 + int(np.sum(radius < mobile_radius))
        si = self.ideal[1:]
        dist = np.linalg.norm(si[:, None] - si[None], axis=2)
        first, second = [], []
        stiffness, length = [], []
        for r0, k in ((LATTICE*np.sqrt(3)/4, K_FIRST),
                      (LATTICE/np.sqrt(2), K_SECOND)):
            i, j = np.where(np.triu(np.abs(dist - r0) < 1e-6, 1))
            keep = i + 1 < self.n_mobile
            first += list(i[keep] + 1)
            second += list(j[keep] + 1)
            stiffness += [k] * int(keep.sum())
            length += [r0] * int(keep.sum())
        self.k, self.r0 = np.array(stiffness), np.array(length)
        n_si = len(si)
        self.i = np.array(first + [0]*n_si)
        self.j = np.array(second + list(range(1, n_si + 1)))

    def start(self, cu_position):
        x = self.ideal[:self.n_mobile].copy()
        x[0] = cu_position
        return x.ravel()

    def evaluate(self, x, hessian=True, axial_force=0.0):
        pos = self.ideal.copy()
        pos[:self.n_mobile] = x.reshape(-1, 3)
        d = pos[self.i] - pos[self.j]
        r = np.linalg.norm(d, axis=1)
        ns = len(self.k)
        stretch = r[:ns] - self.r0
        rep = REPULSION * np.exp(-r[ns:] / RANGE)
        energy = 0.5*np.sum(self.k*stretch**2) + rep.sum()
        energy -= axial_force * (pos[0] @ AXIS)
        slope = np.concatenate([self.k*stretch, -rep/RANGE])
        grad = np.zeros_like(pos)
        pull = (slope / r)[:, None] * d
        np.add.at(grad, self.i, pull)
        np.add.at(grad, self.j, -pull)
        grad[0] -= axial_force * AXIS
        g = grad[:self.n_mobile].ravel()
        if not hessian:
            return energy, g
        curve = np.concatenate([self.k, rep/RANGE**2])
        unit = d / r[:, None]
        block = ((curve - slope/r)[:, None, None]
                 * unit[:, :, None] * unit[:, None, :]
                 + (slope/r)[:, None, None] * np.eye(3))
        n = len(pos)
        full = np.zeros((n, n, 3, 3))
        for a, b, sign in ((self.i, self.i, 1), (self.j, self.j, 1),
                           (self.i, self.j, -1), (self.j, self.i, -1)):
            np.add.at(full, (a, b), sign * block)
        m = self.n_mobile
        h = full[:m, :m].transpose(0, 2, 1, 3).reshape(3*m, 3*m)
        return energy, g, 0.5*(h + h.T)

    def stationary(self, x, axial_force=0.0):
        for _ in range(40):
            e, g, h = self.evaluate(x, axial_force=axial_force)
            if np.linalg.norm(g) < 1e-11:
                break
            x = x - np.linalg.solve(h, g)
        e, g, h = self.evaluate(x, axial_force=axial_force)
        assert np.linalg.norm(g) < 1e-9
        return x, e, h


def lanczos(h, start, max_steps=45, stop=1e-6):
    """Reorthogonalized Lanczos; returns lowest Ritz values and Lanczos vectors."""
    q, vectors, lowest = start/np.linalg.norm(start), [], []
    for _ in range(max_steps):
        vectors.append(q)
        b = np.array(vectors)
        lowest.append(np.linalg.eigvalsh(b @ h @ b.T)[0])
        w = h @ q
        for _ in range(2):
            w = w - b.T @ (b @ w)
        beta = np.linalg.norm(w)
        if beta <= stop:
            break
        q = w / beta
    return np.array(lowest), np.array(vectors)


def exact_lanczos(matrix, q):
    """Unnormalized Lanczos vectors in unlimited integer arithmetic."""
    vectors, previous = [], None
    while any(q):
        vectors.append(q)
        w = matrix.dot(q)
        s = q.dot(q)
        new = s*w - q.dot(w)*q
        if previous is not None:
            new = (previous.dot(previous)*new
                   - s*w.dot(previous)*previous)
        common = gcd(*[int(c) for c in new]) or 1
        previous, q = q, new // common
        assert len(vectors) <= len(q)
    return vectors


def first_negative(values):
    return next((m for m, t in enumerate(values, 1) if t < 0), None)


# Saddle, minimum and the descent that connects them
model = Cluster(0.48)
ideal_start = model.start(np.zeros(3))
_, ideal_gradient, ideal_hessian = model.evaluate(ideal_start)
saddle, e_saddle, H = model.stationary(ideal_start)
well_start = model.start(np.ones(3) * LATTICE / 8)
well, e_well, H_well = model.stationary(well_start)
barrier = e_saddle - e_well
eigenvalues, eigenvectors = np.linalg.eigh(H)
unstable, u = eigenvalues[0], eigenvectors[:, 0]
u = u * np.sign(u[:3] @ AXIS)
assert np.sum(eigenvalues < 0) == 1 and barrier > 0
assert np.linalg.eigvalsh(H_well)[0] > 0

# derivatives against finite differences
trial = rng.normal(size=len(u))
trial /= np.linalg.norm(trial)
ep, gp = model.evaluate(well_start + 1e-5*trial, False)
em, gm = model.evaluate(well_start - 1e-5*trial, False)
_, g0, h0 = model.evaluate(well_start)
assert abs((ep - em)/2e-5 - g0 @ trial) < 1e-5
assert np.linalg.norm((gp - gm)/2e-5 - h0 @ trial) < 1e-2

SCALE = 50.0  # keeps the first minimizer step short
def scaled(y):
    e, g = model.evaluate(y / SCALE, False)
    return e, g / SCALE
for side in (1, -1):
    end = minimize(scaled, SCALE*(saddle + side*0.01*u), jac=True,
                   method="L-BFGS-B",
                   options=dict(maxiter=2000, ftol=1e-15, gtol=1e-8))
    assert abs(end.fun - e_well) < 1e-5
    assert side * (end.x[:3] @ AXIS) > 0

# Point group D3d as signed permutations of Cartesian axes
labels = [tuple(int(c) for c in v) for v in model.labels[:model.n_mobile]]
index = {v: i for i, v in enumerate(labels)}
operations = []
characters = {n: [] for n in ("A1g", "A2g", "Eg", "A1u", "A2u", "Eu")}
for perm in permutations(range(3)):
    p = np.eye(3, dtype=int)[list(perm)]
    parity, two_dim = int(round(np.linalg.det(p))), int(np.trace(p)) - 1
    for s in (1, -1):
        rot = s * p
        D = np.zeros((len(u), len(u)), dtype=int)
        for i, v in enumerate(labels):
            j = index[tuple(int(c) for c in rot @ np.array(v))]
            D[3*j:3*j+3, 3*i:3*i+3] = rot
        operations.append(D)
        for name, chi in (("A1g", 1), ("A2g", parity), ("Eg", two_dim),
                          ("A1u", s*parity), ("A2u", s), ("Eu", s*two_dim)):
            characters[name].append(chi)
for D in operations:
    assert np.abs(D @ H @ D.T - H).max() < 1e-7
    assert np.abs(D @ ideal_hessian @ D.T - ideal_hessian).max() < 1e-7

char_sum, projector, block_basis, block_lowest = {}, {}, {}, {}
for name, chi in characters.items():
    dim = 2 if name[0] == "E" else 1
    char_sum[name] = sum(c*D for c, D in zip(chi, operations))
    P = dim * char_sum[name] / len(operations)
    assert np.abs(P @ P - P).max() < 1e-12
    projector[name] = P
    weight, vec = np.linalg.eigh(P)
    block_basis[name] = vec[:, weight > 0.5]
    B = block_basis[name]
    block_lowest[name] = np.linalg.eigvalsh(B.T @ H @ B)[0]
assert np.abs(sum(projector.values()) - np.eye(len(u))).max() < 1e-12
assert np.linalg.norm(projector["A2u"] @ u - u) < 1e-7

# Each symmetry start finds only the bottom of its own block
for name in projector:
    values, _ = lanczos(H, projector[name] @ rng.normal(size=len(u)))
    assert abs(values[-1] - block_lowest[name]) < 1e-4
    assert (values[-1] < 0) == (name == "A2u")

# The force start is totally symmetric and gives a false minimum
force = -ideal_gradient
force_norm = np.linalg.norm(force)
assert force_norm > 0.1
assert np.linalg.norm(projector["A1g"] @ force - force) < 1e-10
force_values, force_vectors = lanczos(H, force)
leak = np.abs(force_vectors @ u).max()
assert force_values[-1] > 0 and leak < 1e-8
assert abs(force_values[-1] - block_lowest["A1g"]) < 1e-4
noisy_values, _ = lanczos(H, force, stop=0.0)
noise_step = first_negative(noisy_values)
assert noise_step is not None and noise_step > len(force_values)

# Exact arithmetic: integer Hessian with exactly the same symmetry
H_int = np.rint(100*H).astype(np.int64)
assert np.array_equal(H_int, H_int.T)
for D in operations:
    assert np.array_equal(D @ H_int @ D.T, H_int)
assert np.linalg.eigvalsh(H_int.astype(float))[0] < 0
exact_steps = {}
for name in projector:
    seed = char_sum[name] @ rng.integers(-9, 10, size=len(u))
    chain = exact_lanczos(H_int.astype(object), seed.astype(object))
    exact_steps[name] = len(chain)
    B = block_basis[name]
    levels = np.linalg.eigvalsh(B.T @ H_int @ B)
    assert len(chain) == 1 + np.sum(np.diff(levels) > 1e-4)
    migration_sum = char_sum["A2u"].astype(object)
    contains = [any(migration_sum.dot(q)) for q in chain]
    assert all(contains) if name == "A2u" else not any(contains)

# Small overlap delays discovery; compare with the Chebyshev bound
second_lowest, highest = eigenvalues[1], eigenvalues[-1]
argument = 1 + 2*(second_lowest - unstable)/(highest - second_lowest)
rest = rng.normal(size=len(u))
rest -= u * (u @ rest)
rest /= np.linalg.norm(rest)
delay = []
for overlap in (1e-1, 1e-3, 1e-5, 1e-7):
    values, _ = lanczos(H, np.sqrt(1 - overlap**2)*rest + overlap*u)
    m = np.arange(1, 200)
    bound = ((highest - unstable)*(1 - overlap**2)/overlap**2
             / np.cosh((m - 1)*np.arccosh(argument))**2)
    assert np.all(values - unstable <= bound[:len(values)]*(1+1e-6) + 1e-6)
    enough = int(m[np.argmax(bound < -unstable)])
    seen = first_negative(values)
    assert seen is not None and seen <= enough
    delay.append((overlap, seen, enough))

# Force differences: even starts cannot leak, a generic Eu start leaks as h^2
for name in ("A1g", "Eg"):
    v = projector[name] @ rng.normal(size=len(u))
    v /= np.linalg.norm(v)
    _, shifted = model.evaluate(saddle + 0.002*v, False)
    assert np.linalg.norm(projector["A2u"] @ shifted)/0.002 < 1e-8
v = projector["Eu"] @ rng.normal(size=len(u))
v /= np.linalg.norm(v)
fd_leak = []
for h in (0.002, 0.001):
    _, plus = model.evaluate(saddle + h*v, False)
    _, minus = model.evaluate(saddle - h*v, False)
    fd_leak.append(np.linalg.norm(projector["A2u"] @ (plus-minus))/(2*h))
leak_ratio = fd_leak[0] / fd_leak[1]
assert abs(leak_ratio - 4) < 0.15

# A field along the hop axis gives the same start an overlap with the mode
field_force = FIELD_MV_CM * 0.1  # MV/cm to V/nm, for charge +1
field_saddle, _, H_field = model.stationary(saddle, field_force)
field_shift = (field_saddle - saddle)[:3] @ AXIS
load = np.zeros(len(u))
load[:3] = field_force * AXIS
linear_shift = np.linalg.solve(H, load)[:3] @ AXIS
assert abs(field_shift/linear_shift - 1) < 0.02
field_levels, field_modes = np.linalg.eigh(H_field)
field_overlap = abs(field_modes[:, 0] @ force) / force_norm
field_values, _ = lanczos(H_field, force)
field_step = first_negative(field_values)
assert field_levels[0] < 0 and field_overlap > 1e-8
assert field_step is not None

# Sizes of neglected effects
mass = np.repeat([MASS_CU] + [MASS_SI]*(model.n_mobile - 1), 3)
def quanta(h):
    w2 = np.linalg.eigvalsh(h / np.sqrt(np.outer(mass, mass)))
    w2 = w2 * const.e / (1e-18 * const.atomic_mass)
    return np.sign(w2)*np.sqrt(np.abs(w2)) * const.hbar / const.e
saddle_quanta, well_quanta = quanta(H), quanta(H_well)
assert np.sum(saddle_quanta < 0) == 1
zero_point = 0.5*(saddle_quanta[1:].sum() - well_quanta.sum())
kT = const.k * TEMPERATURE / const.e
tunnel_factor = 1 + (saddle_quanta[0]/kT)**2 / 24
thermal = np.sqrt(kT * (AXIS @ np.linalg.inv(H_well)[:3, :3] @ AXIS))
large = Cluster(0.65)
_, e_large_saddle, H_large = large.stationary(large.start(np.zeros(3)))
_, e_large_well, _ = large.stationary(large.start(np.ones(3)*LATTICE/8))
large_barrier = e_large_saddle - e_large_well
assert np.sum(np.linalg.eigvalsh(H_large) < 0) == 1
touching = (model.i[:len(model.k)] == 1) | (model.j[:len(model.k)] == 1)
strain_energy = 0.25*np.sum((model.k * model.r0**2)[touching])
bulk = 2*strain_energy/(9*LATTICE**3/8) * const.e*1e27/1e9

print(f"lattice constant: {LATTICE:.3f} nm")
print(f"Si springs, first and second: {K_FIRST:.0f}, {K_SECOND:.0f} eV/nm^2")
print(f"Cu-Si repulsion: {REPULSION:.0f} eV, range {RANGE:.3f} nm")
print(f"bulk modulus of the spring model: {bulk:.1f} GPa")
print(f"mobile Si atoms: {model.n_mobile-1}; coordinates: {len(u)}")
print(f"hop length between ideal wells: {LATTICE*np.sqrt(3)/4:.4f} nm")
print(f"barrier: {barrier:.4f} eV = {barrier*const.e*1e21:.2f} zJ")
print(f"unstable Hessian eigenvalue: {unstable:.3f} eV/nm^2")
print(f"second and highest: {second_lowest:.3f}, {highest:.2f} eV/nm^2")
print(f"squared weight of Cu in unstable mode: {u[:3] @ u[:3]:.4f}")
print("irrep: coordinates, exact Lanczos steps, lowest (eV/nm^2)")
for name in projector:
    print(f"  {name}: {block_basis[name].shape[1]}, {exact_steps[name]}, "
          f"{block_lowest[name]:.3f}")
print(f"norm of symmetric starting force: {force_norm:.4f} eV/nm")
print("force start, step: lowest Ritz value (eV/nm^2)")
for step, value in enumerate(force_values, 1):
    print(f"  {step}: {value:.3f}")
print(f"largest overlap with unstable mode: {leak:.1e}")
print(f"first negative step if rounding runs on: {noise_step}")
print("initial overlap: first negative step, sufficient step by bound")
for overlap, seen, enough in delay:
    print(f"  {overlap:.0e}: {seen}, {enough}")
print(f"Eu difference leak, h=0.002 nm: {fd_leak[0]:.3e} eV/nm^2")
print(f"Eu difference leak, h=0.001 nm: {fd_leak[1]:.3e} eV/nm^2")
print(f"leak ratio on halving h: {leak_ratio:.4f}")
print(f"field on Cu+: {FIELD_MV_CM:.2f} MV/cm")
print(f"field shift of Cu at saddle: {field_shift:.3e} nm")
print(f"force-start overlap in field: {field_overlap:.3e}")
print(f"first negative step in field: {field_step}")
print(f"larger cluster, mobile Si: {large.n_mobile-1}")
print(f"larger-cluster barrier: {large_barrier:.4f} eV")
print(f"barrier change with size: {1000*(large_barrier-barrier):.2f} meV")
print(f"zero-point change of barrier: {1000*zero_point:.2f} meV")
print(f"temperature: {TEMPERATURE:.0f} K; kT: {1000*kT:.2f} meV")
print(f"unstable-mode quantum, magnitude: {-1000*saddle_quanta[0]:.2f} meV")
print(f"leading tunnelling factor: {tunnel_factor:.5f}")
print(f"harmonic classical rms Cu motion along axis in well: {thermal:.4f} nm")
print("done: every assertion held")
```

Running it gives:

```
lattice constant: 0.543 nm
Si springs, first and second: 600, 50 eV/nm^2
Cu-Si repulsion: 200 eV, range 0.030 nm
bulk modulus of the spring model: 98.4 GPa
mobile Si atoms: 20; coordinates: 63
hop length between ideal wells: 0.2351 nm
barrier: 0.1968 eV = 31.53 zJ
unstable Hessian eigenvalue: -60.525 eV/nm^2
second and highest: 130.279, 1837.78 eV/nm^2
squared weight of Cu in unstable mode: 0.9898
irrep: coordinates, exact Lanczos steps, lowest (eV/nm^2)
  A1g: 7, 7, 314.534
  A2g: 3, 3, 163.165
  Eg: 20, 10, 158.223
  A1u: 3, 3, 975.357
  A2u: 8, 8, -60.525
  Eu: 22, 11, 130.279
norm of symmetric starting force: 8.9982 eV/nm
force start, step: lowest Ritz value (eV/nm^2)
  1: 1503.982
  2: 591.362
  3: 356.903
  4: 318.621
  5: 315.286
  6: 314.539
  7: 314.534
largest overlap with unstable mode: 1.0e-13
first negative step if rounding runs on: 10
initial overlap: first negative step, sufficient step by bound
  1e-01: 6, 9
  1e-03: 13, 16
  1e-05: 19, 23
  1e-07: 25, 30
Eu difference leak, h=0.002 nm: 6.015e-03 eV/nm^2
Eu difference leak, h=0.001 nm: 1.504e-03 eV/nm^2
leak ratio on halving h: 4.0002
field on Cu+: 0.10 MV/cm
field shift of Cu at saddle: -1.632e-04 nm
force-start overlap in field: 1.444e-04
first negative step in field: 8
larger cluster, mobile Si: 64
larger-cluster barrier: 0.1956 eV
barrier change with size: -1.24 meV
zero-point change of barrier: 2.09 meV
temperature: 300 K; kT: 25.85 meV
unstable-mode quantum, magnitude: 6.33 meV
leading tunnelling factor: 1.00250
harmonic classical rms Cu motion along axis in well: 0.0154 nm
done: every assertion held
```
